# Tunnelling Corrections to the Integer Charge of a Coulomb-Blockaded Island: verification in Python

```python
# RESULT UNDER TEST: ground-state mean charge of a single-electron box,
#   <n> = g ln[(1+2 ng)/(1-2 ng)] + O(g^2),  g = h/(4 pi^2 e^2 R),  |ng| < 1/2.
# n: excess electrons on the island; ng: gate charge in units of e;
# R: tunnel resistance; EC = e^2/(2C): charging energy, C total capacitance;
# U_plus, U_minus = EC(1 -/+ 2 ng): cost of adding / removing one electron.
# Model tests use EC = 1 and hbar = 1; the device example uses SI constants.
import itertools
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad
from scipy.special import expit


def mean_formula(g, ng):
    return g * np.log((1 + 2 * ng) / (1 - 2 * ng))


# ---- Test A: exact diagonalization of fermions against second-order sums ----
def fermion_box(t, ng):
    one_side = 0.6 * np.array([-1.5, -0.5, 0.5, 1.5])
    levels = np.concatenate([one_side, one_side])   # 0-3 lead, 4-7 island
    states = list(itertools.combinations(range(8), 4))
    index = {s: i for i, s in enumerate(states)}
    charge = np.array([sum(p > 3 for p in s) - 2 for s in states])
    H = np.diag([levels[list(s)].sum() for s in states] + (charge - ng) ** 2)
    for s in states:
        for k in range(4):
            for p in range(4, 8):
                if k in s and p not in s:
                    new = tuple(sorted((set(s) - {k}) | {p}))
                    sign = (-1) ** sum(k < q < p for q in s)
                    H[index[new], index[s]] += t * sign
                    H[index[s], index[new]] += t * sign
    prob = np.linalg.eigh(H)[1][:, 0] ** 2
    return prob @ charge, prob @ charge ** 2


t_small, ng_test = 0.003, 0.4
mean_ed, square_ed = fermion_box(t_small, ng_test)
positive = 0.6 * np.array([0.5, 1.5])
pair_energy = positive[:, None] + positive
p_add = t_small ** 2 * np.sum(1 / (pair_energy + 1 - 2 * ng_test) ** 2)
p_remove = t_small ** 2 * np.sum(1 / (pair_energy + 1 + 2 * ng_test) ** 2)
error_mean = abs(mean_ed / (p_add - p_remove) - 1)
error_square = abs(square_ed / (p_add + p_remove) - 1)
assert error_mean < 1e-3 and error_square < 1e-3
mean_sym, square_sym = fermion_box(0.1, 0.0)
assert abs(mean_sym) < 1e-10 and square_sym > 1e-3

# ---- Test B: explicit sum over dense levels against the logarithm ----
spacing, n_levels = 0.01, 1_000_000
m = np.arange(2 * n_levels - 1)
multiplicity = np.minimum(m + 1, 2 * n_levels - 1 - m).astype(float)
omega = (m + 1) * spacing
error_log = 0.0
for ng in (0.1, 0.25, 0.4):
    level_sum = spacing ** 2 * np.sum(multiplicity * (
        1 / (omega + 1 - 2 * ng) ** 2 - 1 / (omega + 1 + 2 * ng) ** 2))
    error_log = max(error_log, abs(level_sum / mean_formula(1.0, ng) - 1))
assert error_log < 1e-3      # finite bandwidth and level spacing leave a few parts in 10^4

# ---- Test C: conductance from real-time evolution of a biased junction ----
N, g_model, bias = 400, 1e-4, 100.0
band = np.arange(N) - (N - 1) / 2                  # unit level spacing
H = np.diag(np.concatenate([band, band]))
H[:N, N:] = H[N:, :N] = np.sqrt(g_model)           # g = t^2 rho rho'
energy, vec = np.linalg.eigh(H)
filled = np.concatenate([band < bias / 2, band < -bias / 2])


def right_number(time):
    U = (vec * np.exp(-1j * energy * time)) @ vec.T
    return np.sum(np.abs(U[N:, filled]) ** 2)


rate = (right_number(5.0) - right_number(2.0)) / 3.0
conductance_quanta = 2 * np.pi * rate / bias       # G in units e^2/h
g_from_G = conductance_quanta / (4 * np.pi ** 2)
error_G = abs(g_from_G / g_model - 1)
assert error_G < 0.01        # multiple tunnelling enters at relative order g


# ---- Next order in g, many weak channels: pair excitations are bosons ----
def energy4(ng, w, weight):
    def U(n):
        return n * n - 2 * n * ng
    a, b = 1 / (U(1) + w), 1 / (U(-1) + w)
    s = w[:, None] + w
    two_pairs = (0.5 * (a[:, None] + a) ** 2 / (U(2) + s)
                 + 0.5 * (b[:, None] + b) ** 2 / (U(-2) + s)
                 + (a[:, None] + b) ** 2 / s)
    norm_term = (a + b)[:, None] * (a ** 2 + b ** 2)
    return np.sum(np.outer(weight, weight) * (norm_term - two_pairs))


def mean4(ng, w, weight):                          # complex-step derivative
    step = 1e-20
    return -0.5 * energy4(ng + 1j * step, w, weight).imag / step


def mean4_continuum(ng, cutoff, nodes):
    x, wx = np.polynomial.legendre.leggauss(nodes)
    low, high = np.log(1e-7), np.log(cutoff)
    w = np.exp(low + (x + 1) * (high - low) / 2)
    return mean4(ng, w, w ** 2 * wx * (high - low) / 2)


# ---- Test D: fourth-order formula against a diagonalized boson model ----
w_modes, weight_modes = np.array([0.7, 1.9]), np.array([1.0, 0.5])
basis = [s for s in itertools.product(range(6), repeat=4) if sum(s) <= 5]
where = {s: i for i, s in enumerate(basis)}
occ = np.array(basis)
n_boson = occ[:, 0] + occ[:, 1] - occ[:, 2] - occ[:, 3]
g_small, ng_b = 1e-4, 0.3
Hb = np.diag(n_boson ** 2 - 2 * n_boson * ng_b + occ @ np.tile(w_modes, 2))
coupling = np.sqrt(g_small * np.tile(weight_modes, 2))
for s in basis:
    for j in range(4):
        up = tuple(s[i] + (i == j) for i in range(4))
        if up in where:
            value = coupling[j] * np.sqrt(s[j] + 1)
            Hb[where[up], where[s]] = Hb[where[s], where[up]] = value
mean_boson = np.linalg.eigh(Hb)[1][:, 0] ** 2 @ n_boson
second = np.sum(weight_modes * (1 / (w_modes + 1 - 2 * ng_b) ** 2
                                - 1 / (w_modes + 1 + 2 * ng_b) ** 2))
fourth_ed = (mean_boson / g_small - second) / g_small
fourth_formula = mean4(ng_b, w_modes, weight_modes)
error_fourth = abs(fourth_ed - fourth_formula)
assert error_fourth < 0.01 * max(abs(fourth_formula), 0.1)

ng0 = 0.4
coef4 = mean4_continuum(ng0, 1e5, 500)
shift_cutoff = abs(coef4 - mean4_continuum(ng0, 1e4, 500))
shift_mesh = abs(coef4 - mean4_continuum(ng0, 1e5, 350))
assert shift_cutoff < 0.01 and shift_mesh < 0.01
slope4 = mean4_continuum(1e-3, 1e5, 500) / 1e-3


# ---- Test E: thermal power law against Fermi-function quadrature ----
def thermal_formula(kT, up, um):
    return np.pi ** 2 / 3 * kT ** 2 * (1 / up ** 2 - 1 / um ** 2)


x = np.linspace(-20, 20, 801)                      # pair energy / kT
eps = np.linspace(-80, 80, 3201)                   # electron energy / kT
pairs = np.array([np.sum(expit(-eps) * expit(eps + xi)) for xi in x])
excess = pairs * (eps[1] - eps[0]) - np.maximum(x, 0)
kT_test, up_t, um_t = 0.004, 0.2, 1.8
thermal_num = kT_test ** 2 * (x[1] - x[0]) * np.sum(excess * (
    1 / (kT_test * x + up_t) ** 2 - 1 / (kT_test * x + um_t) ** 2))
error_thermal = abs(thermal_num / thermal_formula(kT_test, up_t, um_t) - 1)
assert error_thermal < 0.02  # next power of kT/U is about half a percent

# ---- Device example: aluminium island, oxide junction, normal state ----
R, C, C_gate, T = 50e3, 0.4e-15, 0.02e-15, 0.030
barrier_eV, Tc = 1.0, 1.2                          # rough typical values
volume_nm3, area_nm2, density_nm3 = 1000 * 100 * 30, 100 * 100, 180.0
e, h, kB = sc.e, sc.h, sc.k
RK = h / e ** 2
g = RK / (4 * np.pi ** 2 * R)
EC = e / (2 * C)                                   # in eV
kT = kB * T / e
U_plus, U_minus = EC * (1 - 2 * ng0), EC * (1 + 2 * ng0)
n2 = mean_formula(g, ng0)
n4 = g ** 2 * coef4
assert abs(n4) < 0.2 * n2


def weight_out(U, D):                              # int_0^D w/(w+U)^2 dw
    return np.log((D + U) / U) - D / (D + U)


check = quad(lambda y: np.exp(2 * y) / (np.exp(y) + U_plus) ** 2,
             np.log(1e-12), np.log(barrier_eV), limit=200)[0]
assert abs(check / weight_out(U_plus, barrier_eV) - 1) < 1e-6
P_out = [g * (weight_out(U_plus, D) + weight_out(U_minus, D))
         for D in (0.1 * barrier_eV, barrier_eV)]
n_band = g * (weight_out(U_plus, barrier_eV) - weight_out(U_minus, barrier_eV))
kF = (3 * np.pi ** 2 * density_nm3) ** (1 / 3)     # 1/nm
EF = (sc.hbar * kF * 1e9) ** 2 / (2 * sc.m_e) / e
level_spacing = 1 / (1.5 * density_nm3 / EF * volume_nm3)
channels = 2 * area_nm2 * kF ** 2 / (4 * np.pi)
gap = 1.764 * kB * Tc / e

print("TESTS")
print(f"fermion diagonalization, rel. error of mean: {error_mean:.1e}")
print(f"same, rel. error of mean square: {error_square:.1e}")
print(f"ng=0, t=0.1 EC: |mean| < 1e-10, mean square = {square_sym:.4f}")
print(f"dense level sum vs logarithm, rel. error: {error_log:.1e}")
print(f"g from real-time conductance, rel. error: {error_G:.1e}")
print(f"boson model g^2 coefficient: {fourth_ed:.4f}")
print(f"formula for the same coefficient: {fourth_formula:.4f}")
print(f"thermal power law, rel. error at kT=0.02 U+: {error_thermal:.1e}")
print("EXAMPLE INPUTS (rough typical)")
print(f"R = {R/1e3:.0f} kOhm, C = {C*1e15:.2f} fF, T = {T*1e3:.0f} mK")
print(f"gate capacitance = {C_gate*1e15:.2f} fF, ng = {ng0}")
print(f"island volume = {volume_nm3:.1e} nm^3, junction = {area_nm2} nm^2")
print(f"electron density = {density_nm3:.0f} nm^-3")
print(f"barrier energy scale = {barrier_eV:.1f} eV, Tc = {Tc:.1f} K")
print("RESULTS")
print(f"h/e^2 = {RK/1e3:.3f} kOhm")
print(f"g = {g:.5f}, plateau slope 4g = {4*g:.4f}")
print(f"order-g slope at ng: {4*g/(1-4*ng0**2):.4f}")
print(f"EC = {EC*1e3:.4f} meV = {EC*e/kB:.3f} K")
print(f"U+ = {U_plus*1e3:.4f} meV, U- = {U_minus*1e3:.4f} meV")
print(f"gate voltage = {ng0*e/C_gate*1e3:.2f} mV")
print(f"gate period = {e/C_gate*1e3:.2f} mV")
print(f"mean charge, order g: {n2:.5f} electrons")
print(f"R where 4g = 1: {RK/np.pi**2/1e3:.3f} kOhm")
R_need = RK / (4 * np.pi ** 2) * mean_formula(1, ng0) / 1e-3
print(f"R for mean 0.001 at this ng: {R_need/1e6:.3f} MOhm")
for r in (10e3, 50e3, 500e3):
    gr = RK / (4 * np.pi ** 2 * r)
    print(f"R={r/1e3:.0f} kOhm: g={gr:.5f}, order g {mean_formula(gr, ng0):.5f},"
          f" with g^2 {mean_formula(gr, ng0)+gr**2*coef4:.5f}")
print("NEGLECTED EFFECTS")
print(f"g^2 coefficient at ng: {coef4:.4f}")
print(f"its shift, cutoff 1e4 to 1e5 EC: {shift_cutoff:.1e}")
print(f"its shift, mesh 350 to 500 nodes: {shift_mesh:.1e}")
print(f"g^2 coefficient of slope at ng=0: {slope4:.4f}")
print(f"g^2 change of mean: {n4:+.6f} electrons")
print(f"thermal change, leading: {g*thermal_formula(kT,U_plus,U_minus):+.6f}")
print(f"kT = {kT*1e3:.5f} meV, exp(-U+/kT) = {np.exp(-U_plus/kT):.1e}")
print(f"pair-energy-cutoff change of mean: {n_band-n2:+.1e}")
print(f"order-g probability of n!=0, 0.1 eV pair-energy cutoff: {P_out[0]:.4f}")
print(f"order-g probability of n!=0, 1 eV pair-energy cutoff: {P_out[1]:.4f}")
print(f"island level spacing: {level_spacing*1e9:.2f} neV")
print(f"junction channels with spin: {channels:.2e}")
print(f"mean transmission per channel: {RK/R/channels:.1e}")
print(f"superconducting gap if not suppressed: {gap*1e3:.3f} meV")
print(f"1/2-ng where U+ = 5 kT: {5*kT/(2*EC):.4f}")
print(f"1/2-ng where formula reaches 1/2: {1/(1+np.exp(1/(2*g))):.1e}")
print("verified")
```

It prints:

```
TESTS
fermion diagonalization, rel. error of mean: 5.5e-05
same, rel. error of mean square: 1.4e-05
ng=0, t=0.1 EC: |mean| < 1e-10, mean square = 0.0183
dense level sum vs logarithm, rel. error: 2.0e-04
g from real-time conductance, rel. error: 2.0e-03
boson model g^2 coefficient: -0.4700
formula for the same coefficient: -0.4700
thermal power law, rel. error at kT=0.02 U+: 4.9e-03
EXAMPLE INPUTS (rough typical)
R = 50 kOhm, C = 0.40 fF, T = 30 mK
gate capacitance = 0.02 fF, ng = 0.4
island volume = 3.0e+06 nm^3, junction = 10000 nm^2
electron density = 180 nm^-3
barrier energy scale = 1.0 eV, Tc = 1.2 K
RESULTS
h/e^2 = 25.813 kOhm
g = 0.01308, plateau slope 4g = 0.0523
order-g slope at ng: 0.1453
EC = 0.2003 meV = 2.324 K
U+ = 0.0401 meV, U- = 0.3605 meV
gate voltage = 3.20 mV
gate period = 8.01 mV
mean charge, order g: 0.02873 electrons
R where 4g = 1: 2.615 kOhm
R for mean 0.001 at this ng: 1.437 MOhm
R=10 kOhm: g=0.06538, order g 0.14366, with g^2 0.12255
R=50 kOhm: g=0.01308, order g 0.02873, with g^2 0.02789
R=500 kOhm: g=0.00131, order g 0.00287, with g^2 0.00286
NEGLECTED EFFECTS
g^2 coefficient at ng: -4.9387
its shift, cutoff 1e4 to 1e5 EC: 1.6e-03
its shift, mesh 350 to 500 nodes: 1.2e-10
g^2 coefficient of slope at ng=0: -5.0660
g^2 change of mean: -0.000845 electrons
thermal change, leading: +0.000177
kT = 0.00259 meV, exp(-U+/kT) = 1.9e-07
pair-energy-cutoff change of mean: -8.4e-06
order-g probability of n!=0, 0.1 eV pair-energy cutoff: 0.1498
order-g probability of n!=0, 1 eV pair-energy cutoff: 0.2099
island level spacing: 14.35 neV
junction channels with spin: 4.86e+05
mean transmission per channel: 1.1e-06
superconducting gap if not suppressed: 0.182 meV
1/2-ng where U+ = 5 kT: 0.0323
1/2-ng where formula reaches 1/2: 2.5e-17
verified
```
